▸ What the energy formula assumes

Atomic units are used. The orbitals φ_p are real and orthonormal and the Hamiltonian is spin-free, with one-electron integrals h_pq and repulsion integrals (pq|rs) between the densities φ_pφ_q and φ_rφ_s. In the complete-active-space self-consistent-field method (CASSCF) an orbital is inactive (doubly occupied in each determinant; indices i, j, k, l), active (u, v, w, z) or virtual (empty). The indices p, q, r, s, t are general. The real unit vector c of determinant coefficients is the lowest eigenvector, taken as nondegenerate, of the Hamiltonian matrix H.

With spin labels σ and τ, let

Ê_pq = ∑_σ a†_pσ a_qσ,  ê_pqrs = ∑_στ a†_pσ a†_rτ a_sτ a_qσ,

each standing for its matrix in the determinant basis. The density matrices are γ_pq = cᵀÊ_pq c and Γ_pqrs = cᵀê_pqrs c. Apart from the nuclear repulsion,

E = cᵀHc = ∑_pq h_pq γ_pq + ½ ∑_pqrs (pq|rs) Γ_pqrs.  (1)

Transposing the real matrices, and exchanging the two electrons in ê, gives

γ_pq = γ_qp,  Γ_pqrs = Γ_qpsr = Γ_rspq.  (2)

▸ What fixes the sign

Rotate the orbitals as φ′_p = ∑_q (e^κ)_pq φ_q, with κ real and antisymmetric so that orthonormality is kept. The independent parameters are the κ_pq with p < q. The opposite convention, e^(−κ), reverses the sign of the gradient.

The matrices of Ê and ê depend on the occupation patterns of the determinants and not on the shapes of the orbitals. At fixed c, therefore, γ and Γ stay fixed while the integrals change. To first order,

δh_pq = ∑_t (κ_pt h_tq + κ_qt h_pt),

δ(pq|rs) = ∑_t [κ_pt (tq|rs) + κ_qt (pt|rs) + κ_rt (pq|ts) + κ_st (pq|rt)].

▸ Where the factor 2 comes from

Insert these changes in (1). The second one-electron term becomes the first on exchanging p with q and using (2). The second two-electron term becomes the first on exchanging p with q and r with s. The third and fourth become the first and second on exchanging the pairs pq and rs. Two equal one-electron terms, and four equal two-electron terms with the prefactor ½, leave δE = 2 ∑_pq κ_pq F_pq. Since κ_qp = −κ_pq, each independent parameter occurs twice, with opposite signs:

g_pq = ∂E/∂κ_pq = 2(F_pq − F_qp),

F_pq = ∑_r γ_pr h_qr + ∑_rst Γ_prst (qr|st).  (3)

▸ Why the response of c is absent

Label the pairs pq by μ and put G_μ = ∂H/∂κ_μ at κ = 0, a real symmetric matrix. Then g_μ = cᵀG_μ c. If c follows the rotation as an eigenvector, δE gains the term 2cᵀH δc = 2E cᵀδc, which vanishes because c keeps unit length. So (3) is also the gradient of the eigenvalue.

Rotations within the inactive, the active or the virtual set map the determinant space onto itself and leave the eigenvalue unchanged. From here on μ runs over pairs from different sets.

▸ In what sense the gradient is linear

Anticommuting the operators of the doubly occupied orbitals gives

γ_ij = 2δ_ij,  Γ_ijkl = 4δ_ij δ_kl − 2δ_il δ_jk,

Γ_ijuv = Γ_uvij = 2δ_ij γ_uv,  Γ_ivuj = Γ_ujiv = −δ_ij γ_uv.

The other elements with an inactive index vanish, as do those with a virtual index. Define

fᶜ_pq = h_pq + ∑_i [2(pq|ii) − (pi|iq)],

fᵃ_pq = ∑_uv γ_uv [(pq|uv) − ½(pu|vq)].

Substitution in (3) gives F_pq = 0 for virtual p, and

F_iq = 2(fᶜ_qi + fᵃ_qi),

F_uq = ∑_v γ_uv fᶜ_qv + ∑_vwz Γ_uvwz (qv|wz).  (4)

The gradient is thus a linear function of the active density matrices plus a constant, which is absent when there are no inactive orbitals. Unbiased density matrices give an unbiased gradient.

▸ Why two replicas are taken

The density matrices are quadratic in c, so an unbiased sample of c does not ensure unbiased densities. Let ⟨…⟩ denote the sampling average. Take two independent random vectors x and y, the replicas, each with mean c and covariance matrix C, and form

γ̃_pq = ½ xᵀ(Ê_pq + Ê_qp)y,  Γ̃_pqrs = ½ xᵀ(ê_pqrs + ê_qpsr)y.

These estimators are not divided by xᵀy. They are normalised in the mean, since ⟨xᵀy⟩ = 1, and the constant in (4) is multiplied by xᵀy.

The symmetrisation restores (2), the property of the densities on which (3) rests. Inserted in (1), the estimators give xᵀHy. Inserted in (3), they therefore give its derivative,

g̃_μ = xᵀG_μ y.  (5)

Independence yields ⟨g̃_μ⟩ = cᵀG_μ c = g_μ. If x were used in place of y, the relation ⟨xxᵀ⟩ = ccᵀ + C would leave a bias b_μ = Tr(G_μ C).

▸ Where the gradient covariance comes from

Write x = c + ξ and y = c + ζ. The error η = g̃ − g has the components

η_μ = ξᵀG_μ c + cᵀG_μ ζ + ξᵀG_μ ζ.

A product of two different terms of this kind contains ξ or ζ to the first power and averages to zero. The first two terms contribute equally, so the covariance matrix of the gradient is

Ω_μν = 2cᵀG_μ C G_ν c + Tr(G_μ C G_ν C).  (6)

Averaging over M independent pairs of replicas divides Ω by M.

▸ Why noise of zero mean raises the energy

Now let κ denote the column of the κ_μ. The premises of this step are that the energy at fixed c is represented by its second-order expansion,

E(κ) = E + gᵀκ + ½ κᵀAκ,

and that the Hessian A is positive definite and free of noise. The Newton step with the sampled gradient is κ = −A⁻¹(g + η). Its two contributions are

gᵀκ = −gᵀA⁻¹g − gᵀA⁻¹η,

½ κᵀAκ = ½ gᵀA⁻¹g + gᵀA⁻¹η + ½ ηᵀA⁻¹η.

The terms linear in η cancel in each sample:

E(κ) = E − ½ gᵀA⁻¹g + ½ ηᵀA⁻¹η.  (7)

The first two terms are the result of the noise-free step, and the last is nonnegative. For an error with mean b and covariance Ω, one has ⟨ηηᵀ⟩ = Ω + bbᵀ. Since ηᵀA⁻¹η = Tr(A⁻¹ηηᵀ), the mean rise above the noise-free result is ½ Tr(A⁻¹Ω) + ½ bᵀA⁻¹b, whatever the shape of the distribution. With independent replicas b = 0, and

ΔE = ½ Tr(A⁻¹Ω) = ½ ∑_n Ω_n/λ_n.  (8)

Here λ_n are the eigenvalues of A, and Ω_n is the variance of the gradient along the corresponding unit eigenvector. By (7) and (8), the step lowers the mean energy when gᵀA⁻¹g > Tr(A⁻¹Ω) and raises it when the inequality is reversed.

▸ Which energy has risen

Equation (8) refers to fixed c. Suppose that the step starts at a stationary point, g = 0, and that H is diagonalised again afterwards. Second-order perturbation theory for the nondegenerate eigenvalue, with the other unit eigenvectors d_m and eigenvalues E_m of H, gives the relaxed Hessian

A′_μν = A_μν − 2 ∑_m (cᵀG_μ d_m)(d_mᵀG_ν c)/(E_m − E).

The step −A⁻¹η has covariance A⁻¹ΩA⁻¹. Averaging ½ κᵀA′κ therefore gives

ΔE′ = ½ Tr(A′A⁻¹ΩA⁻¹).  (9)

Because each E_m exceeds E, the matrix A − A′ is positive semidefinite, and ΔE′ ≤ ΔE.

▸ The numbers for H₂ with two electrons in two active orbitals

Take a bond length of 1.4 bohr. The model double-zeta basis has two normalised s Gaussians on each nucleus, with assumed exponents 1.2 and 0.2 bohr⁻². The results below belong to this model.

For Gaussians with exponents α and β a distance D apart, put ρ = α + β and ω = αβ/ρ. By the Gaussian product theorem their product is centred at the exponent-weighted mean position, and the integrals are:

overlap: S = (2√(αβ)/ρ)^(3/2) exp(−ωD²);

kinetic energy: ω(3 − 2ωD²)S;

attraction to a proton at distance d from that centre: −S erf(d√ρ)/d;

repulsion of two products with centres d apart: SS′ erf(d√(ρρ′/(ρ + ρ′)))/d.

At d = 0 the limits are taken.

Orbitals 1 (σg) and 2 (σu) are active, and 3 (σg) and 4 (σu) are virtual. Impose inversion symmetry on the state and on the rotations. The state is then c₁|1²⟩ + c₂|2²⟩, and the parameters are κ₁₃ (μ = 1) and κ₂₄ (μ = 2). The Hamiltonian matrix has

H₁₁ = 2h₁₁ + (11|11),  H₂₂ = 2h₂₂ + (22|22),  H₁₂ = (12|12).

The nonzero densities are γ₁₁ = Γ₁₁₁₁ = 2c₁², γ₂₂ = Γ₂₂₂₂ = 2c₂² and Γ₁₂₁₂ = Γ₂₁₂₁ = 2c₁c₂. Equation (3) becomes

g₁₃ = 4c₁²[h₁₃ + (13|11)] + 4c₁c₂(23|12).

Thus G₁ has the diagonal elements 4[h₁₃ + (13|11)] and 0, and the off-diagonal element 2(23|12). Differentiating (1) twice, with φ′₁ = φ₁ cos κ₁₃ + φ₃ sin κ₁₃ and φ′₂ = φ₂ cos κ₂₄ + φ₄ sin κ₂₄, gives

A₁₁ = 4c₁²[h₃₃ − h₁₁ + (11|33) + 2(13|13) − (11|11)] + 4c₁c₂[(23|23) − (12|12)],

A₁₂ = 4c₁c₂[(12|34) + (14|23)].

Exchanging the labels 1 ↔ 2 and 3 ↔ 4 gives g₂₄, G₂ and A₂₂. Minimising the lower eigenvalue of H over both angles gives g = 0 at c₁ = 0.9940 and c₂ = -0.1095. The energy there, including nuclear repulsion, is -1.11244 hartree.

As the sampling model, assume N = 1000 walkers in each replica. Each is placed independently on determinant I with probability |c_I|/L, where L = |c₁| + |c₂|, and carries the weight sign(c_I)L/N. The multinomial distribution then gives the mean c and the covariance

C_IJ = (L|c_I| δ_IJ − c_I c_J)/N,

so the two terms of (6) fall as 1/N and 1/N². With angles in radians, the two eigenvectors of A contribute to (8) as follows.

Soft mode: λ = 0.0967 hartree, √Ω_n = 0.00176 hartree, rise 1.60 × 10⁻⁵ hartree.

Stiff mode: λ = 5.88 hartree, √Ω_n = 0.00242 hartree, rise 5.00 × 10⁻⁷ hartree.

One Newton step from the converged orbitals therefore raises the mean energy by ΔE = 1.65 × 10⁻⁵ hartree, of which the soft mode carries 96.98 %. Diagonalising H again in the displaced orbitals reduces the rise, by (9), to ΔE′ = 1.39 × 10⁻⁵ hartree.